# Diluting buffered HF: pH, bifluoride and oxide etch rate: test program

```python
"""
Result under test: in an ideal solution with HF, F- and HF2- as the only
fluorine species, water dilution of an HF/NH4F buffer by a factor N lowers
bifluoride HF2- by more than N, while pH is nearly constant if the buffer is
nearly equimolar and H stays small against h and f. Constant pH therefore does not mean constant etch rate.

Symbols (concentrations in mol/L, written M):
  acid, salt : HF and NH4F put into the solution
  h, f, b, t : free HF, F-, HF2-, and (sensitivity study only) H2F3-
  H          : hydrogen ion concentration
  Ka         : H*f/h       K : b/(h*f)       K3 : t/(b*h)
  rate       : k1*h + k2*b, oxide thickness removed per minute
The reference side solves the full fluorine and charge balances numerically.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

KA = 7.0e-4       # M, rough value near 25 C
K = 4.0           # 1/M, rough value near 25 C
KW = 1.0e-14      # M^2
K1, K2 = 15.0, 60.0   # nm/min per M, rough values for thermal SiO2
N_DIL = 10.0


def equilibrium(acid, salt, ka=KA, k_bi=K, k3=0.0, kw=KW):
    """Return h, f, b, t, H from mass action and the two balances."""
    total = acid + salt

    def species(log_h_ion):
        h_ion = 10.0 ** log_h_ion
        q = ka / h_ion

        def fluorine(h):
            return (h * (1 + q) + 2 * k_bi * q * h**2
                    + 3 * k3 * k_bi * q * h**3 - total)
        h = brentq(fluorine, 0.0, total, xtol=1e-18, rtol=1e-14)
        f = q * h
        b = k_bi * h * f
        return h, f, b, k3 * b * h, h_ion

    def charge(log_h_ion):
        h, f, b, t, h_ion = species(log_h_ion)
        return salt + h_ion - kw / h_ion - f - b - t

    root = brentq(charge, -16.0, 1.0, xtol=1e-14, rtol=1e-14)
    return species(root)


def closed_bifluoride(acid, salt, k_bi=K):
    """Derived root, valid when H is small against h and f."""
    s = acid + salt + 1 / k_bi
    return (s - np.sqrt(s * s - 4 * acid * salt)) / 2


def ph(state):
    return -np.log10(state[4])


def rate(state, k1=K1, k2=K2):
    return k1 * state[0] + k2 * state[2]


WEAK = dict(ka=1e-9, kw=0.0)   # limit in which H drops out of the balances

# Closed root and local slopes against the numerical balances
for acid, salt in [(1.0, 1.0), (0.1, 0.1), (3.5, 10.0), (2.0, 0.3)]:
    mid = equilibrium(acid, salt, **WEAK)
    assert abs(mid[2] / closed_bifluoride(acid, salt) - 1) < 1e-6
    step = 1e-3
    up = equilibrium(acid * np.exp(step), salt * np.exp(step), **WEAK)
    down = equilibrium(acid * np.exp(-step), salt * np.exp(-step), **WEAK)
    order_numeric = np.log(up[2] / down[2]) / (2 * step)
    slope_numeric = (ph(up) - ph(down)) * np.log(10) / (2 * step)
    denominator = 1 + K * (mid[0] + mid[1])
    assert abs(order_numeric - (1 + 1 / denominator)) < 1e-5
    assert abs(slope_numeric - K * (salt - acid) / denominator) < 1e-5

# Bounds and rate criterion on random compositions
rng = np.random.default_rng(7)
smallest_excess = np.inf
for _ in range(150):
    acid, salt = 10 ** rng.uniform(-2, 1, 2)
    n = rng.uniform(1.5, 30)
    full = equilibrium(acid, salt)
    full_dil = equilibrium(acid / n, salt / n)
    excess = full[2] / full_dil[2] / n
    smallest_excess = min(smallest_excess, excess)
    assert excess > 1
    lim = equilibrium(acid, salt, **WEAK)
    lim_dil = equilibrium(acid / n, salt / n, **WEAK)
    assert n < lim[2] / lim_dil[2] < n * n
    assert abs(ph(lim) - ph(lim_dil)) < np.log10(n)
    assert rate(lim, 1.0, 4.0) / rate(lim_dil, 1.0, 4.0) > n
    assert rate(lim, 4.0, 1.0) / rate(lim_dil, 4.0, 1.0) < n

# Worked example: equimolar buffer before and after dilution
A0 = S0 = 1.0
A1, S1 = A0 / N_DIL, S0 / N_DIL
strong = equilibrium(A0, S0)
dilute = equilibrium(A1, S1)
ph_shift = ph(dilute) - ph(strong)
b_factor = strong[2] / dilute[2]
r_strong, r_dilute = rate(strong), rate(dilute)
assert abs(ph_shift) < 0.01
assert b_factor > N_DIL and r_strong / r_dilute > N_DIL
assert abs(dilute[2] / closed_bifluoride(A1, S1) - 1) < 1e-3
h_closed = A1 - closed_bifluoride(A1, S1)
drift_formula = np.log10(1 + 2 * KA / h_closed)
# H is slightly below Ka here, so agreement is to a few percent
assert abs((ph(dilute) + np.log10(KA)) / drift_formula - 1) < 0.05
etch_depth = 100.0
time_strong, time_dilute = etch_depth / r_strong, etch_depth / r_dilute

# Same dilution with bifluoride formation switched off
no_bi = equilibrium(A0, S0, k_bi=0.0)
no_bi_dil = equilibrium(A1, S1, k_bi=0.0)
no_bi_factor = rate(no_bi) / rate(no_bi_dil)
assert abs(no_bi_factor / N_DIL - 1) < 0.02

# Salt-rich mixture: pH is not nearly constant
AC, SC = 3.5, 10.0
rich = equilibrium(AC, SC)
rich_dil = equilibrium(AC / N_DIL, SC / N_DIL)
rich_shift = ph(rich_dil) - ph(rich)
assert rich_shift < -0.5 and rich[2] / rich_dil[2] > N_DIL

# Ionic activities: F- and HF2- share one coefficient, so K is unchanged
def activity_ph(acid, salt, linear):
    root_i = np.sqrt(salt)
    log_gamma = -0.509 * (root_i / (1 + root_i) - linear * salt)
    state = equilibrium(acid, salt, ka=KA / 10 ** (2 * log_gamma))
    return ph(state) - log_gamma


shift_davies = activity_ph(A1, S1, 0.3) - activity_ph(A0, S0, 0.3)
shift_guntelberg = activity_ph(A1, S1, 0.0) - activity_ph(A0, S0, 0.0)
assert max(abs(shift_davies), abs(shift_guntelberg)) < 0.2

# Higher complex with an assumed constant
K3_TRIAL = 0.5
tri = equilibrium(A0, S0, k3=K3_TRIAL)
tri_dil = equilibrium(A1, S1, k3=K3_TRIAL)
tri_shift = ph(tri_dil) - ph(tri)
assert abs(tri_shift) < 0.2 and tri[2] / tri_dil[2] > N_DIL

# Depletion: SiO2 + 4 HF + 2 F- -> SiF6(2-) + 2 H2O, one wafer face in 1 L
DENSITY, MOLAR_MASS = 2.2, 60.08      # g/cm^3, g/mol
WAFER_CM, BATH_L = 20.0, 1.0
volume = np.pi * (WAFER_CM / 2) ** 2 * etch_depth * 1e-7
dissolved = volume * DENSITY / MOLAR_MASS / BATH_L
used = equilibrium(A1 - 4 * dissolved, S1 - 2 * dissolved)
depletion = 100 * (1 - rate(used) / r_dilute)
assert 0 < depletion < 5

# Transport: fluorine use compared with diffusive supply of HF
DIFFUSIVITY, LAYER_CM = 1.5e-5, 0.01  # cm^2/s, cm; rough values
def transport_ratio(etch_rate, acid):
    flux = etch_rate * 1e-7 / 60 * DENSITY / MOLAR_MASS
    return 100 * 6 * flux / (DIFFUSIVITY * acid * 1e-3 / LAYER_CM)


supply_strong = transport_ratio(r_strong, A0)
supply_dilute = transport_ratio(r_dilute, A1)
assert max(supply_strong, supply_dilute) < 5

# Temperature drift and ammonium dissociation
EA, TEMP, K_AMMONIUM = 0.35, 298.15, 5.6e-10   # eV, K, M; Ea is rough
per_kelvin = 100 * EA * e_charge / (k_boltzmann * TEMP**2)
ammonia_fraction = K_AMMONIUM / (K_AMMONIUM + dilute[4])
assert ammonia_fraction < 1e-4

print(f"Input Ka = {KA:.1e} M, K = {K:.1f} 1/M")
print(f"Input k1 = {K1:.0f}, k2 = {K2:.0f} nm/min per M")
print(f"Input HF = {A0:.1f} M, NH4F = {S0:.1f} M, dilution {N_DIL:.0f}")
for label, s in (("Before", strong), ("After", dilute)):
    print(f"{label}: free HF = {s[0]:.4f} M, F- = {s[1]:.4f} M")
    print(f"{label}: HF2- = {s[2]:.4f} M, H+ = {s[4]:.3e} M")
    print(f"{label}: pH = {ph(s):.4f}, rate = {rate(s):.2f} nm/min")
    print(f"{label}: HF part of rate = {K1*s[0]:.2f} nm/min")
    print(f"{label}: HF2- part of rate = {K2*s[2]:.2f} nm/min")
print(f"Closed-root HF2-: before {closed_bifluoride(A0, S0):.4f} M")
print(f"Closed-root HF2-: after {closed_bifluoride(A1, S1):.4f} M")
for label, s in (("before", strong), ("after", dilute)):
    local_order = 1 + 1 / (1 + K * (s[0] + s[1]))
    print(f"Local order of HF2- {label} = {local_order:.3f}")
print(f"pH shift on dilution = {ph_shift:+.4f}")
print(f"Free HF drop factor = {strong[0]/dilute[0]:.2f}")
print(f"HF2- drop factor = {b_factor:.2f}")
print(f"Etch rate drop factor = {r_strong/r_dilute:.2f}")
print(f"Rate drop factor without HF2- = {no_bi_factor:.2f}")
print(f"pH shift without HF2- = {ph(no_bi_dil)-ph(no_bi):+.4f}")
print(f"Time for {etch_depth:.0f} nm before = {time_strong:.2f} min")
print(f"Time for {etch_depth:.0f} nm after = {time_dilute:.1f} min")
print(f"Removed after dilution in old time = "
      f"{r_dilute*time_strong:.2f} nm")
print(f"Salt-rich input: HF = {AC:.1f} M, NH4F = {SC:.1f} M")
print(f"Salt-rich HF2-: {rich[2]:.3f} to {rich_dil[2]:.4f} M")
print(f"Salt-rich HF2- drop factor = {rich[2]/rich_dil[2]:.2f}")
print(f"Salt-rich pH: {ph(rich):.2f} to {ph(rich_dil):.2f}")
print(f"Salt-rich pH shift = {rich_shift:+.2f}")
print(f"Salt-rich rate drop factor = {rate(rich)/rate(rich_dil):.2f}")
print(f"Smallest (HF2- drop)/N, random cases = {smallest_excess:.4f}")
print(f"pH shift with Davies activities = {shift_davies:+.3f}")
print(f"pH shift with Guntelberg activities = {shift_guntelberg:+.3f}")
print(f"Assumed H2F3- constant = {K3_TRIAL:.1f} 1/M")
print(f"With H2F3-: its concentration before = {tri[3]:.3f} M")
print(f"With H2F3-: pH shift = {tri_shift:+.3f}")
print(f"With H2F3-: HF2- drop factor = {tri[2]/tri_dil[2]:.2f}")
print(f"Depletion case: wafer {WAFER_CM*10:.0f} mm, bath {BATH_L:.0f} L")
print(f"Dissolved SiO2 = {dissolved:.2e} M")
print(f"Rate loss by depletion, diluted bath = {depletion:.2f} %")
print(f"Transport: D = {DIFFUSIVITY:.1e} cm2/s, "
      f"layer = {LAYER_CM*1e4:.0f} um")
print(f"Fluorine use/supply before = {supply_strong:.2f} %")
print(f"Fluorine use/supply after = {supply_dilute:.2f} %")
print(f"Rate change for Ea = {EA:.2f} eV: {per_kelvin:.1f} % per K")
print(f"Ammonium dissociated, diluted bath = {ammonia_fraction:.1e}")
print("all tests passed")
```

Output:

```
Input Ka = 7.0e-04 M, K = 4.0 1/M
Input k1 = 15, k2 = 60 nm/min per M
Input HF = 1.0 M, NH4F = 1.0 M, dilution 10
Before: free HF = 0.3897 M, F- = 0.3911 M
Before: HF2- = 0.6096 M, H+ = 6.975e-04 M
Before: pH = 3.1565, rate = 42.42 nm/min
Before: HF part of rate = 5.85 nm/min
Before: HF2- part of rate = 36.58 nm/min
After: free HF = 0.0759 M, F- = 0.0772 M
After: HF2- = 0.0234 M, H+ = 6.875e-04 M
After: pH = 3.1627, rate = 2.54 nm/min
After: HF part of rate = 1.14 nm/min
After: HF2- part of rate = 1.41 nm/min
Closed-root HF2-: before 0.6096 M
Closed-root HF2-: after 0.0234 M
Local order of HF2- before = 1.243
Local order of HF2- after = 1.620
pH shift on dilution = +0.0062
Free HF drop factor = 5.14
HF2- drop factor = 26.00
Etch rate drop factor = 16.67
Rate drop factor without HF2- = 10.06
pH shift without HF2- = +0.0054
Time for 100 nm before = 2.36 min
Time for 100 nm after = 39.3 min
Removed after dilution in old time = 6.00 nm
Salt-rich input: HF = 3.5 M, NH4F = 10.0 M
Salt-rich HF2-: 3.373 to 0.2614 M
Salt-rich HF2- drop factor = 12.90
Salt-rich pH: 4.87 to 4.08
Salt-rich pH shift = -0.80
Salt-rich rate drop factor = 12.01
Smallest (HF2- drop)/N, random cases = 1.0718
pH shift with Davies activities = +0.005
pH shift with Guntelberg activities = +0.141
Assumed H2F3- constant = 0.5 1/M
With H2F3-: its concentration before = 0.082 M
With H2F3-: pH shift = -0.088
With H2F3-: HF2- drop factor = 22.45
Depletion case: wafer 200 mm, bath 1 L
Dissolved SiO2 = 1.15e-04 M
Rate loss by depletion, diluted bath = 0.50 %
Transport: D = 1.5e-05 cm2/s, layer = 100 um
Fluorine use/supply before = 1.04 %
Fluorine use/supply after = 0.62 %
Rate change for Ea = 0.35 eV: 4.6 % per K
Ammonium dissociated, diluted bath = 8.1e-07
all tests passed
```
